**Superadditive resistivity from the Boltzmann variational principle**

For independent mechanisms with symmetric collision operators \(P_i\), the program tests \(\rho(P_1+P_2)\ge\rho(P_1)+\rho(P_2)\) in zero magnetic field, where \(\rho=1/\langle X,P^{-1}X\rangle\) and \(X\) is the driving vector. It asserts the inequality for 2000 random operator pairs and for the resistivity tensor of a warped energy contour. On that contour it also asserts that the direct solution agrees with numerical minimization of the dissipation quotient, and that the excess equals the quadratic form in the solution differences. A circular contour gives additivity to rounding error, while a magnetic field and coherent potentials each give a resistivity below the sum. For Sb-doped Mg₂Si with rough typical parameters, full angular solutions on a sphere confirm the relaxation rates used. At \(2\times10^{19}\) cm⁻³ and 300 K the output shows separate resistivities of 0.533 and 0.491 mΩ cm and a combined value of 1.155 mΩ cm, an excess of 11% of the combined value. The program also estimates several neglected effects and gives an upper bound for the resistivity due to polar optical phonons.

## Numerical verification

```python
"""
Result under test: for independent scattering mechanisms with symmetric rates,
in zero magnetic field, the Boltzmann resistivity obeys
    rho(P1 + P2) >= rho(P1) + rho(P2).
P   : collision operator, (P phi)_i = sum_j K_ij (phi_i - phi_j), K symmetric
X   : driving vector, state weight times velocity (sums to zero)
rho : 1 / (X . P^-1 X), also the minimum of (phi.P phi)/(X.phi)^2
The contour models use dimensionless units. The worked example, Sb-doped
Mg2Si with rough typical parameters, uses SI units internally.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import expit

rng = np.random.default_rng(7)
pi = np.pi


def collision(K):
    return np.diag(K.sum(axis=1)) - K


def response(P, X):
    """Solve P phi = X, choosing the solution whose components sum to zero."""
    n = len(P)
    return np.linalg.solve(P + np.trace(P) / n**2 * np.ones((n, n)), X)


def resistivity(P, x):
    return 1 / (x @ response(P, x))


# ---------- general inequality: random symmetric collision operators ----------
smallest = np.inf
for trial in range(2000):
    ops = []
    for mechanism in range(2):
        K = np.exp(1.5 * rng.normal(size=(7, 7)))
        ops.append(collision(K + K.T))
    x = rng.normal(size=7)
    x -= x.mean()
    total = resistivity(ops[0] + ops[1], x)
    separate = resistivity(ops[0], x) + resistivity(ops[1], x)
    smallest = min(smallest, (total - separate) / total)
assert smallest > -1e-9

# ---------- one energy contour in two dimensions, band energy k^2/(2 r^2) ----------
n_angle = 60
theta = 2 * pi * np.arange(n_angle) / n_angle
dtheta = 2 * pi / n_angle


def contour(warp):
    r = 1 + warp * (0.20 * np.cos(2 * theta - 0.5) + 0.15 * np.cos(4 * theta))
    dr = -warp * (0.40 * np.sin(2 * theta - 0.5) + 0.60 * np.sin(4 * theta))
    k = np.column_stack([r * np.cos(theta), r * np.sin(theta)])
    normal = np.column_stack([dr * np.sin(theta) + r * np.cos(theta),
                              -dr * np.cos(theta) + r * np.sin(theta)])
    weight = r**2 * dtheta              # density of states per angle step
    X = normal * dtheta                 # weight times velocity
    q2 = ((k[:, None, :] - k[None, :, :])**2).sum(axis=2)
    return weight, X, q2


def operator(weight, amplitude):
    return collision(np.outer(weight, weight) * amplitude**2)


def contour_excess(warp):
    weight, X, q2 = contour(warp)
    P1 = operator(weight, np.ones_like(q2))
    P2 = operator(weight, -1 / (q2 + 0.5))
    x = X[:, 0]
    r12, r1, r2 = (resistivity(P, x) for P in (P1 + P2, P1, P2))
    return (r12 - r1 - r2) / r12


round_excess = contour_excess(0.0)
warped_excess = contour_excess(1.0)
assert abs(round_excess) < 1e-10
assert warped_excess > 1e-4

weight, X, q2 = contour(1.0)
short_range = np.ones_like(q2)
long_range = -1 / (q2 + 0.5)
P1, P2 = operator(weight, short_range), operator(weight, long_range)
P12 = P1 + P2
x = X[:, 0]
rho1, rho2, rho12 = (resistivity(P, x) for P in (P1, P2, P12))


# direct solution against numerical minimization of the dissipation quotient
start = x / np.linalg.norm(x) + 0.02 * rng.normal(size=n_angle)
quotient_start = start @ P12 @ start / (x @ start)**2


def quotient(phi):
    current, Pphi = x @ phi, P12 @ phi
    value = phi @ Pphi / current**2
    gradient = 2 * Pphi / current**2 - 2 * (phi @ Pphi) * x / current**3
    return value / quotient_start, gradient / quotient_start


found = minimize(quotient, start, jac=True, method="BFGS",
                 options={"gtol": 1e-8, "maxiter": 3000})
rho_minimized = found.fun * quotient_start
assert abs(rho_minimized / rho12 - 1) < 1e-6

# excess expressed through the differences of the unit-current solutions


def unit_current(P):
    phi = response(P, x)
    return phi / (x @ phi)


combined = unit_current(P12)
excess_identity = 0.0
for P in (P1, P2):
    difference = combined - unit_current(P)
    excess_identity += difference @ P @ difference
assert abs(excess_identity / (rho12 - rho1 - rho2) - 1) < 1e-7


def rho_tensor(P):
    return np.linalg.inv(X.T @ response(P, X))


tensor_excess = rho_tensor(P12) - rho_tensor(P1) - rho_tensor(P2)
tensor_eigen = np.linalg.eigvalsh((tensor_excess + tensor_excess.T) / 2)
tensor_eigen = tensor_eigen / (np.trace(rho_tensor(P12)) / 2)
assert tensor_eigen.min() > -1e-10

# magnetic field: antisymmetric motion along the contour, two equal mechanisms
gap = theta[:, None] - theta[None, :] + np.eye(n_angle)
sign = (-1.0)**(np.arange(n_angle)[:, None] + np.arange(n_angle)[None, :])
derivative = 0.5 * sign / np.tan(gap / 2)
np.fill_diagonal(derivative, 0.0)
magnetic = 6.0 * dtheta * derivative
rho_double = rho_tensor(2 * P1 + magnetic)[0, 0]
rho_single = rho_tensor(P1 + magnetic)[0, 0]
field_excess = (rho_double - 2 * rho_single) / rho_double
assert field_excess < -1e-4

# coherent potentials: amplitudes add before squaring
rho_coherent = resistivity(operator(weight, short_range + long_range), x)
coherent_ratio = rho_coherent / (rho1 + rho2)
assert coherent_ratio < 1

# ---------- worked example: Sb-doped Mg2Si, rough typical parameters ----------
hbar, e, m0 = const.hbar, const.e, const.m_e
eps0, kB = const.epsilon_0, const.k
valleys = 3
m_long, m_trans = 0.70 * m0, 0.25 * m0
m = (m_long * m_trans**2)**(1 / 3)          # spherical mass with equal DOS
kappa_static, kappa_high = 20.0, 13.0
deformation = 12.0 * e
mass_density, sound = 2000.0, 7700.0
stiffness = mass_density * sound**2
optical_energy = 0.043 * e
band_gap, gap_hot, hole_mass = 0.75 * e, 0.60 * e, 1.0 * m0

node, node_weight = np.polynomial.legendre.leggauss(400)
q_node, q_weight = np.polynomial.legendre.leggauss(60)


def energy_window(mu, kT):
    low, high = max(0.0, mu - 40 * kT), max(mu, 0.0) + 40 * kT
    E = low + (high - low) * (node + 1) / 2
    dE = (high - low) / 2 * node_weight
    return E, dE, dE / (4 * kT * np.cosh((E - mu) / (2 * kT))**2)


def valley_dos(E):
    """States per energy and volume for one valley and one spin."""
    return (2 * m)**1.5 * np.sqrt(E) / (4 * pi**2 * hbar**3)


def density(mu, kT):
    E, _, w = energy_window(mu, kT)
    return valleys * np.sum(w * 4 / 3 * E * valley_dos(E))


def make_case(n, T):
    kT = kB * T
    eta = brentq(lambda y: density(y * kT, kT) / n - 1, -12, 60)
    E, _, w = energy_window(eta * kT, kT)
    dn_dmu = valleys * np.sum(w * 2 * valley_dos(E))
    return SimpleNamespace(n=n, kT=kT, mu=eta * kT, dn_dmu=dn_dmu,
                           screen=e**2 * dn_dmu / eps0)


def acoustic_rate(E, c):
    return 2 * pi / hbar * valley_dos(E) * deformation**2 * c.kT / stiffness


def impurity_rate(E, c):
    k2 = 2 * m * E / hbar**2
    b = 4 * k2 * kappa_static / c.screen
    coulomb = (e**2 / (eps0 * kappa_static))**2 / (8 * k2**2)
    return (c.n * 2 * pi / hbar * valley_dos(E) * coulomb
            * (np.log1p(b) - b / (1 + b)))


def solve_case(c, window_kT=None):
    E, _, w = energy_window(c.mu, window_kT or c.kT)
    a = w * E**1.5
    a = a / a.sum()
    nu1, nu2 = acoustic_rate(E, c), impurity_rate(E, c)
    unit = m / (c.n * e**2)
    r1, r2, r = (unit / np.sum(a / nu) for nu in (nu1, nu2, nu1 + nu2))
    upper = unit * np.sum(a * (nu1 + nu2))
    return SimpleNamespace(ac=r1, imp=r2, total=r, upper=upper,
                           excess=(r - r1 - r2) / r, energy=np.sum(a * E),
                           upper_ac=unit * np.sum(a * nu1))


main = make_case(2e25, 300.0)
res = solve_case(main)

# carrier density from direct integration over occupied states, slope from finite differences
eta = main.mu / main.kT
n_direct = quad(lambda y: 2 * valleys * valley_dos(y * main.kT) * main.kT
                * expit(eta - y) / main.n, 0, 60, limit=200)[0]
assert abs(n_direct - 1) < 1e-5
step = 1e-3 * main.kT
slope = (density(main.mu + step, main.kT)
         - density(main.mu - step, main.kT)) / (2 * step)
assert abs(slope / main.dn_dmu - 1) < 1e-4

# full angular solution on one energy surface, spherical or ellipsoidal
cos_node, cos_weight = np.polynomial.legendre.leggauss(16)
phi_node = 2 * pi * np.arange(24) / 24
cosine, azimuth = (g.ravel() for g in np.meshgrid(cos_node, phi_node, indexing="ij"))
sine = np.sqrt(1 - cosine**2)
direction = np.column_stack([sine * np.cos(azimuth), sine * np.sin(azimuth), cosine])
solid = np.repeat(cos_weight / 2, 24) / 24


def shell_resistance(masses, E, c, use_acoustic, use_impurity):
    k = np.sqrt(2 * masses * E) / hbar * direction
    v = np.sqrt(2 * E / masses) * direction
    qq = ((k[:, None, :] - k[None, :, :])**2).sum(axis=2)
    potential = e**2 / (eps0 * (kappa_static * qq + c.screen))
    strength = (use_impurity * c.n * potential**2
                + use_acoustic * deformation**2 * c.kT / stiffness)
    W = 2 * pi / hbar * valley_dos(E) * strength
    P = collision(np.outer(solid, solid) * W)
    drive = solid[:, None] * v
    return 1 / np.trace(drive.T @ response(P, drive))


E_typ = res.energy
sphere = np.full(3, m)
ellipsoid = np.array([m_trans, m_trans, m_long])
nu_ac, nu_imp = acoustic_rate(E_typ, main), impurity_rate(E_typ, main)
for flags, nu in (((1, 0), nu_ac), ((0, 1), nu_imp), ((1, 1), nu_ac + nu_imp)):
    solved = shell_resistance(sphere, E_typ, main, *flags)
    assert abs(solved / (nu * m / (2 * E_typ)) - 1) < 1e-4
ell = [shell_resistance(ellipsoid, E_typ, main, *f) for f in ((1, 0), (0, 1), (1, 1))]
ellipsoid_excess = (ell[2] - ell[0] - ell[1]) / ell[2]
ellipsoid_change = ell[2] / ((nu_ac + nu_imp) * m / (2 * E_typ))
assert ellipsoid_excess > -1e-10

# narrow thermal window: same rates, occupation edge sharpened to 4 K
narrow_kT = kB * 4.0
narrow = solve_case(main, narrow_kT)
h = 1e-3 * main.mu
log_ratio = [np.log(acoustic_rate(main.mu + s * h, main)
                    / impurity_rate(main.mu + s * h, main)) for s in (-1, 1)]
log_slope = (log_ratio[1] - log_ratio[0]) / (2 * h)
a1, a2 = acoustic_rate(main.mu, main), impurity_rate(main.mu, main)
narrow_formula = (a1 * a2 / (a1 + a2)**2 * pi**2 / 3
                  * (narrow_kT * log_slope)**2)
assert abs(narrow.excess / narrow_formula - 1) < 0.05   # next order in kT/mu

# variational upper bound for phonons of fixed energy, trial: rigid displacement


def displaced_bound(c, phonon_energy, absorption_coupling):
    """absorption_coupling(q): volume times squared element times occupation."""
    E, dE, _ = energy_window(c.mu, c.kT)
    k = np.sqrt(2 * m * E) / hbar
    k_after = np.sqrt(2 * m * (E + phonon_energy)) / hbar
    q = k_after[:, None] + k[:, None] * q_node[None, :]
    inner = k * np.sum(q_weight * q**3 * absorption_coupling(q), axis=1)
    occupied = expit((c.mu - E) / c.kT)
    empty = expit((E + phonon_energy - c.mu) / c.kT)
    loss = np.sum(dE * 2 * valleys * valley_dos(E) * occupied * empty
                  * m / (2 * pi * hbar**3 * k) * inner) / (3 * c.kT)
    return hbar**2 * loss / (c.n * e)**2


elastic_limit = displaced_bound(
    main, 1e-7 * main.kT,
    lambda q: deformation**2 * main.kT / (2 * stiffness) * np.ones_like(q))
assert abs(elastic_limit / res.upper_ac - 1) < 1e-4


def optical_bound(c, screened):
    s = c.screen if screened else 0.0
    occupation = 1 / np.expm1(optical_energy / c.kT)

    def coupling(q):
        polar = 1 / (kappa_high + s / q**2) - 1 / (kappa_static + s / q**2)
        return occupation * e**2 * optical_energy / (2 * eps0 * q**2) * polar
    return displaced_bound(c, optical_energy, coupling)


optical_bare, optical_screened = optical_bound(main, False), optical_bound(main, True)

# other neglected effects at the mean transport energy
k_typ = np.sqrt(2 * m * E_typ) / hbar
v_typ = hbar * k_typ / m
free_path = v_typ / (nu_ac + nu_imp)
born = e**2 / (4 * pi * eps0 * kappa_static * hbar * v_typ)
phonon_ratio = 2 * hbar * sound * k_typ / main.kT
hot = make_case(2e25, 800.0)
holes = (2 * (hole_mass * hot.kT / (2 * pi * hbar**2))**1.5
         * np.exp(-(gap_hot + hot.mu) / hot.kT))

to_mohm_cm = 1e5


def mobility(rho, c):
    return 1e4 / (c.n * e * rho)


print(f"random pairs, smallest excess/rho: {smallest:.2e}")
print(f"circular contour, excess/rho: {round_excess:.1e}")
print(f"warped contour, excess/rho: {100*warped_excess:.3f} %")
print(f"warped contour, rho solved: {rho12:.6f} (model units)")
print(f"warped contour, rho minimized: {rho_minimized:.6f} (model units)")
print(f"warped contour, excess: {rho12-rho1-rho2:.6f} (model units)")
print(f"same excess from identity: {excess_identity:.6f} (model units)")
print(f"tensor excess eigenvalues/mean rho: {tensor_eigen[0]:.5f}, {tensor_eigen[1]:.5f}")
print(f"magnetic field, equal mechanisms, excess/rho: {100*field_excess:.3f} %")
print(f"coherent potentials, rho/(rho1+rho2): {coherent_ratio:.4f}")
print("Mg2Si:Sb inputs (rough typical values)")
print(f"valleys: {valleys}; masses: {m_long/m0:.2f}, {m_trans/m0:.2f} m0")
print(f"spherical valley mass: {m/m0:.4f} m0")
print(f"dielectric constants: {kappa_static:.0f} static, {kappa_high:.0f} high-frequency")
print(f"deformation potential: {deformation/e:.1f} eV")
print(f"mass density: {mass_density/1000:.2f} g/cm3; sound: {sound*100:.2e} cm/s")
print(f"optical phonon energy: {optical_energy/e:.3f} eV")
print(f"band gap (assumed): {band_gap/e:.2f} eV; at 800 K: {gap_hot/e:.2f} eV")
print(f"hole mass: {hole_mass/m0:.1f} m0")
print(f"main case: n = {main.n/1e6:.1e} cm^-3, T = {main.kT/kB:.0f} K")
print(f"chemical potential above band edge: {main.mu/e:.4f} eV")
print(f"screening length: {1e9*np.sqrt(kappa_static/main.screen):.3f} nm")
print(f"mean transport energy: {E_typ/e:.4f} eV")
print(f"acoustic rate there: {nu_ac:.3e} 1/s")
print(f"impurity rate there: {nu_imp:.3e} 1/s")
for label, value in (("acoustic", res.ac), ("impurity", res.imp),
                     ("sum of separate", res.ac + res.imp),
                     ("combined", res.total), ("upper bound", res.upper)):
    print(f"rho {label}: {value*to_mohm_cm:.4f} mohm cm; "
          f"mobility {mobility(value, main):.1f} cm2/Vs")
print(f"excess/combined rho: {100*res.excess:.2f} %")
print(f"4 K window, excess/rho: {narrow.excess:.4e}; formula {narrow_formula:.4e}")
print("density or temperature varied (rho in mohm cm)")
for n, T in ((5e24, 300), (1e26, 300), (2e25, 500), (2e25, 800)):
    c = make_case(n, float(T))
    r = solve_case(c)
    assert r.ac + r.imp <= r.total <= r.upper
    print(f"n={n/1e6:.0e} cm^-3, T={T} K: ac {r.ac*to_mohm_cm:.4f}, "
          f"imp {r.imp*to_mohm_cm:.4f}, all {r.total*to_mohm_cm:.4f}, "
          f"excess {100*r.excess:.2f} %")
assert res.ac + res.imp < res.total < res.upper
print("neglected effects, main case unless stated")
print(f"polar phonons, unscreened rho bound: {optical_bare*to_mohm_cm:.4f} mohm cm")
print(f"polar phonons, screened rho bound: {optical_screened*to_mohm_cm:.4f} mohm cm")
print(f"largest acoustic phonon energy/kT at mean energy: {phonon_ratio:.3f}")
print(f"ellipsoid/sphere rho at mean energy: {ellipsoid_change:.4f}")
print(f"ellipsoid excess/rho at mean energy: {100*ellipsoid_excess:.3f} %")
print(f"Coulomb strength e^2/(4 pi eps hbar v): {born:.3f}")
print(f"mean transport energy/band gap: {E_typ/band_gap:.3f}")
print(f"transport mean free path at mean energy: {1e9*free_path:.2f} nm; times k: {k_typ*free_path:.2f}")
print(f"hole density at 800 K for the assumed gap (very sensitive to it): {holes/1e6:.2e} cm^-3")
print("verified")
```

Running it gives:

```
random pairs, smallest excess/rho: 2.84e-03
circular contour, excess/rho: 1.9e-16
warped contour, excess/rho: 4.186 %
warped contour, rho solved: 2.839306 (model units)
warped contour, rho minimized: 2.839306 (model units)
warped contour, excess: 0.118866 (model units)
same excess from identity: 0.118866 (model units)
tensor excess eigenvalues/mean rho: 0.01129, 0.06239
magnetic field, equal mechanisms, excess/rho: -4.603 %
coherent potentials, rho/(rho1+rho2): 0.4286
Mg2Si:Sb inputs (rough typical values)
valleys: 3; masses: 0.70, 0.25 m0
spherical valley mass: 0.3524 m0
dielectric constants: 20 static, 13 high-frequency
deformation potential: 12.0 eV
mass density: 2.00 g/cm3; sound: 7.70e+05 cm/s
optical phonon energy: 0.043 eV
band gap (assumed): 0.75 eV; at 800 K: 0.60 eV
hole mass: 1.0 m0
main case: n = 2.0e+19 cm^-3, T = 300 K
chemical potential above band edge: 0.0176 eV
screening length: 1.431 nm
mean transport energy: 0.0788 eV
acoustic rate there: 9.603e+12 1/s
impurity rate there: 7.983e+12 1/s
rho acoustic: 0.5326 mohm cm; mobility 586.0 cm2/Vs
rho impurity: 0.4907 mohm cm; mobility 635.9 cm2/Vs
rho sum of separate: 1.0233 mohm cm; mobility 305.0 cm2/Vs
rho combined: 1.1551 mohm cm; mobility 270.2 cm2/Vs
rho upper bound: 1.1629 mohm cm; mobility 268.4 cm2/Vs
excess/combined rho: 11.41 %
4 K window, excess/rho: 1.2970e-04; formula 1.2998e-04
density or temperature varied (rho in mohm cm)
n=5e+18 cm^-3, T=300 K: ac 1.9107, imp 1.0452, all 3.6057, excess 18.02 %
n=1e+20 cm^-3, T=300 K: ac 0.1472, imp 0.1757, all 0.3368, excess 4.14 %
n=2e+19 cm^-3, T=500 K: ac 1.0637, imp 0.4068, all 1.7270, excess 14.85 %
n=2e+19 cm^-3, T=800 K: ac 2.0731, imp 0.3044, all 2.7495, excess 13.53 %
neglected effects, main case unless stated
polar phonons, unscreened rho bound: 0.7914 mohm cm
polar phonons, screened rho bound: 0.3242 mohm cm
largest acoustic phonon energy/kT at mean energy: 0.335
ellipsoid/sphere rho at mean energy: 0.9241
ellipsoid excess/rho at mean energy: 1.279 %
Coulomb strength e^2/(4 pi eps hbar v): 0.390
mean transport energy/band gap: 0.105
transport mean free path at mean energy: 15.95 nm; times k: 13.62
hole density at 800 K for the assumed gap (very sensitive to it): 5.61e+16 cm^-3
verified
```
